\section*{Multistart phase mapping of a clamped BaTiO3 film}

\section{Result and model}

At each temperature $T$ and misfit strain $e$, the phase of a clamped, single-domain (001) BaTiO$_3$ film is the global minimum over $\mathbf P=(P_1,P_2,P_3)$ of a Landau polynomial. Clamping changes its quadratic and quartic coefficients and leaves the higher ones alone. With
\[
\Sigma=s_{11}+s_{12},\quad \Delta=s_{11}-s_{12},\quad q=Q_{11}+Q_{12},\quad r=Q_{11}-Q_{12},
\]
the film coefficients are
\begin{align}
a_1^*&=a_1-\frac{eq}{\Sigma}, & a_3^*&=a_1-\frac{2eQ_{12}}{\Sigma},\nonumber\\
a_{11}^*&=a_{11}+\frac{q^2}{4\Sigma}+\frac{r^2}{4\Delta}, & a_{33}^*&=a_{11}+\frac{Q_{12}^2}{\Sigma},\label{ren}\\
a_{12}^*&=a_{12}+\frac{q^2}{2\Sigma}-\frac{r^2}{2\Delta}+\frac{Q_{44}^2}{2s_{44}}, & a_{13}^*&=a_{12}+\frac{qQ_{12}}{\Sigma}.\nonumber
\end{align}
For rough BaTiO$_3$ coefficients at 300 K, the phase is $c$ below $-0.11\%$ misfit, $r$ up to $+0.13\%$ and $aa$ beyond, within the mapped range of $\pm1.2\%$.

The names mean: $p$, $\mathbf P=0$; $c$, only $P_3\neq0$; $a$, only one in-plane component; $aa$ (printed \texttt{A}), $|P_1|=|P_2|$, $P_3=0$; $ac$ (printed \texttt{m}), one in-plane component and $P_3$; $r$, $|P_1|=|P_2|$ and $P_3\ne0$. The set of nonzero components does not separate equal from unequal $|P_1|,|P_2|$, so the classifier also compares them; unequal pairs are labelled \texttt{u}.

The film is uniform, coherent with a thick cubic substrate, free at its top surface and short-circuited by ideal electrodes. Misfit is measured from the stress-free cubic lattice at the same $T$, tension positive. This is mean-field theory. Energies are in MJ/m$^3$ (equal to MPa), $P$ in C/m$^2$, compliances in MPa$^{-1}$; coefficients are quoted in these units. With $x_i=P_i^2$, the stress-free energy is
\begin{align}
G_0={}&a_1\sum_i x_i+a_{11}\sum_i x_i^2+a_{12}\sum_{i<j}x_ix_j
+a_{111}\sum_i x_i^3\nonumber\\
&+a_{112}\sum_{i\ne j}x_i^2x_j+a_{123}x_1x_2x_3+a_{1111}\sum_i x_i^4\nonumber\\
&+a_{1112}\sum_{i\ne j}x_i^3x_j+a_{1122}\sum_{i<j}x_i^2x_j^2\nonumber\\
&+a_{1123}x_1x_2x_3(x_1+x_2+x_3).\label{bulk}
\end{align}
All eighth-order coefficients used here are positive, so the energy is bounded below and a global minimum exists.

\section{Eliminating the strains}

At given strain $S$ the energy is $G_0+\frac12(S-S^0)^{T}C(S-S^0)$, where $C$ is the stiffness and $S^0$ the spontaneous strain:
\[
S^0_1=Q_{11}x_1+Q_{12}(x_2+x_3),\qquad S^0_6=Q_{44}P_1P_2,
\]
and cyclically. Shear strains are engineering strains. The substrate fixes $S_1=S_2=e$ and $S_6=0$. Minimising over $S_3,S_4,S_5$ sets the conjugate stresses $\sigma_3,\sigma_4,\sigma_5$ to zero, so the elastic energy is $W=\frac12(u_1\sigma_1+u_2\sigma_2+u_6\sigma_6)$ with $u=S-S^0$. The remaining stresses obey
\[
u_1=s_{11}\sigma_1+s_{12}\sigma_2,\quad u_2=s_{12}\sigma_1+s_{11}\sigma_2,\quad u_6=s_{44}\sigma_6 .
\]
Let $m=(u_1+u_2)/2$ and $d=(u_1-u_2)/2$. Adding and subtracting the first two equations gives $\sigma_1+\sigma_2=2m/\Sigma$ and $\sigma_1-\sigma_2=2d/\Delta$. Since $u_1\sigma_1+u_2\sigma_2=m(\sigma_1+\sigma_2)+d(\sigma_1-\sigma_2)$,
\begin{equation}
W=\frac{m^2}{\Sigma}+\frac{d^2}{\Delta}+\frac{Q_{44}^2x_1x_2}{2s_{44}} .
\end{equation}
Inserting $S^0$,
\[
m=e-\tfrac q2(x_1+x_2)-Q_{12}x_3,\qquad d=-\tfrac r2(x_1-x_2),
\]
and therefore
\begin{align}
m^2={}&e^2-eq(x_1+x_2)-2eQ_{12}x_3+\tfrac{q^2}{4}(x_1+x_2)^2\nonumber\\
&+qQ_{12}(x_1+x_2)x_3+Q_{12}^2x_3^2,\\
d^2={}&\tfrac{r^2}{4}(x_1^2+x_2^2-2x_1x_2).\nonumber
\end{align}
Collecting powers gives \eqref{ren}. The leftover $e^2/\Sigma$ is common to all phases and drops out of their comparison. Elimination of the free strains from the full $6\times6$ stiffness, at 200 random states, agrees with this result to $6\times10^{-14}$ MJ/m$^3$.

Because $Q_{12}<0<q$, compression lowers $a_3^*$ and raises $a_1^*$, which favours $P_3$; tension does the reverse. Clamping also adds a positive amount to $a_{11}$ in both $a_{11}^*$ and $a_{33}^*$, because a growing polarisation must work against strains that it cannot relax.

\section{The minimiser}

Let $g_i=\partial G/\partial x_i$ and $g_{ij}=\partial^2G/\partial x_i\partial x_j$. The chain rule gives
\begin{equation}
\frac{\partial G}{\partial P_i}=2P_ig_i,\qquad
H_{ij}=4P_iP_jg_{ij}+2\delta_{ij}g_i .
\label{chain}
\end{equation}
Write $\sigma_n=\sum_i x_i^n$, $t=x_1x_2x_3$, and let $j,k$ be the two indices other than $i$. Put the quartic energy as $\frac12x^TMx$, with $M_{11}=M_{22}=2a_{11}^*$, $M_{33}=2a_{33}^*$, $M_{12}=a_{12}^*$, $M_{13}=M_{23}=a_{13}^*$. Then
\begin{align}
g_i={}&a_i^*+(Mx)_i+3a_{111}x_i^2+a_{112}[2x_i(\sigma_1-x_i)+\sigma_2-x_i^2]\nonumber\\
&+a_{123}x_jx_k+4a_{1111}x_i^3+a_{1112}[3x_i^2(\sigma_1-x_i)+\sigma_3-x_i^3]\nonumber\\
&+2a_{1122}x_i(\sigma_2-x_i^2)+a_{1123}(\sigma_1x_jx_k+t),
\end{align}
with $a_2^*=a_1^*$. One more derivative gives
\begin{align}
g_{ii}={}&M_{ii}+6a_{111}x_i+2a_{112}(\sigma_1-x_i)+12a_{1111}x_i^2\nonumber\\
&+6a_{1112}x_i(\sigma_1-x_i)+2a_{1122}(\sigma_2-x_i^2)+2a_{1123}x_jx_k,\nonumber\\
g_{ij}={}&M_{ij}+2a_{112}(x_i+x_j)+a_{123}x_k+3a_{1112}(x_i^2+x_j^2)\nonumber\\
&+4a_{1122}x_ix_j+a_{1123}x_k(\sigma_1+x_i+x_j).
\end{align}

Diagonalise $H=V\Lambda V^T$ and step by $\mathbf d=-V|\Lambda|^{-1}V^T\nabla G$. Then $\nabla G\cdot\mathbf d=-\sum_n(v_n\cdot\nabla G)^2/|\lambda_n|<0$ away from a stationary point: the step points downhill even where the Hessian is indefinite. A floor on $|\lambda_n|$ and a cap on the length keep it finite.

\begin{verbatim}
for each (T, e):
  form a1*, a3*          (M is computed once)
  for each start P:
    scale = 1
    repeat, at most 300 times:
      g, H = gradient, Hessian at P
      if |g| < 1e-9: stop
      lam, V = eigh(H)
      d = -V (V^T g / max(|lam|, 1e-6))
      shorten d to length 0.1 if longer
      if G(P + scale*d) <= G(P) + 1e-12:
        P += scale*d;  scale = min(1, 4*scale)
      else: scale /= 4
  keep the end point of lowest G
  check its gradient and Hessian
  zero components: |P_i| < 1e-3
  classify; compare |P1| with |P2|
bisect between neighbours of different phase
\end{verbatim}

By \eqref{chain}, a start with $P_i=0$ never leaves that plane, and one with $P_1=P_2$ keeps this equality by symmetry. Either can end on a saddle. The 27 lattice starts therefore have nonzero components and $P_1\neq P_2$. Two starts near the axes and the origin are added, for a reason given in Section~\ref{fail}.

The cost is the product of map points, starts and iterations, each iteration needing one polynomial evaluation with derivatives and one $3\times3$ diagonalisation. The map has 686 points and 30 starts per point, hence 20\,580 descents, which are independent and can be advanced together as arrays.

\section{Transition lines}

\textbf{From $p$ to $c$.} With $x=x_3$, $\beta=a_{33}^*$, $\gamma=a_{111}$ and $\delta=a_{1111}$, the energy is $G=x(a_3^*+\beta x+\gamma x^2+\delta x^3)$. At a first-order transition the polar minimum has $G=0$, so the bracket and its derivative both vanish:
\begin{equation}
\beta+2\gamma x+3\delta x^2=0,\qquad a_3^*=-(\beta x+\gamma x^2+\delta x^3).
\label{onset}
\end{equation}
With $\gamma,\delta>0$ a positive root needs $\beta<0$. For $\beta\ge0$ the transition is continuous, at $a_3^*=0$.

In the film $\beta=-210+199.3=-10.7$, against $-210$ in the stress-free crystal. The polarisation jump from \eqref{onset} is 6.0 instead of 18.1 $\mu$C/cm$^2$. This near-cancellation is delicate: since the second term varies as $Q_{12}^2$, a 3\% larger $|Q_{12}|$ would make $\beta$ positive and the transition continuous. Its order is thus not a firm prediction of rounded coefficients.

\textbf{From $p$ to $aa$.} With $x_1=x_2=y$,
\begin{equation}
G=2a_1^*y+1336y^2-1400y^3+144000y^4,
\label{aa}
\end{equation}
where $1336=2a_{11}^*+a_{12}^*$, $-1400=2(a_{111}+a_{112})$ and $144000=2a_{1111}+2a_{1112}+a_{1122}$. The quadratic $1336-1400y+144000y^2$ has a negative discriminant and is positive. Along this direction there is hence no polar state of negative energy while $a_1^*\ge0$, and the onset is continuous at $a_1^*=0$. Just below it, minimising the first two terms gives $-(a_1^*)^2/1336$, slightly lower than $-(a_1^*)^2/(4a_{11}^*)=-(a_1^*)^2/1383$ for $a$.

\textbf{From $c$ to $r$.} The coefficient of a small $x_1$ in the $c$ phase is
\[
k_c=a_1^*+a_{13}^*x_3+a_{112}x_3^2+a_{1112}x_3^3 .
\]
At 300 K and the computed boundary $e=-0.110\%$, $a_1^*=-23.6$ and $a_3^*=-49.0$. The $c$ phase then has $x_3=0.0612$, and $k_c=-23.6+25.3-7.5+5.7\approx0$ within rounding. The boundary coincides with the loss of stability of $c$, as for a continuous transition; a very weak jump is not excluded.

\textbf{From $aa$ to $r$.} The coefficient of a small $x_3$ in the $aa$ phase is
\[
k_{aa}=a_3^*+2a_{13}^*y+(2a_{112}+a_{123})y^2+2(a_{1112}+a_{1123})y^3 .
\]
At $e=+0.128\%$, $a_1^*=-50.6$, the minimum of \eqref{aa} is at $y=0.0323$, and $k_{aa}=-21.1+26.7-6.8+2.6=1.4$. The $aa$ phase is still locally stable where $r$ becomes lower in energy, so this transition is first order in the model.

\section{Worked point: 20 nm, $-1\%$, 300 K}

The parameters are rough, rounded values typical of BaTiO$_3$. Here $a_1=0.41(300-388)=-36.1$ and $\Sigma=5.8\times10^{-6}$ MPa$^{-1}$, so
\begin{align*}
a_1^*&=-36.1+\frac{0.01\times0.066}{5.8\times10^{-6}}=77.7,\\
a_3^*&=-36.1-\frac{2\times0.01\times0.034}{5.8\times10^{-6}}=-153.3 .
\end{align*}
The in-plane coefficient is positive and the normal one strongly negative. The search returns phase $c$ with $P_3=0.304$ C/m$^2$, or $30.4\ \mu$C/cm$^2$. For this phase $dG/dx_3=0$ reads $a_3^*+2\beta x+3\gamma x^2+4\delta x^3=0$. At $x=0.0922$ the last three terms are $-2.0+33.1+122.2=153.3$, which balances $a_3^*$.

At fixed misfit $-1\%$, the $p$--$c$ transition lies where $0.41(T-388)-117.2$ equals the small onset value from \eqref{onset}, at 674 K. At $+1\%$, $a_1^*=0$ gives $T=388+113.8/0.41=666$ K. Bisection of the search result reproduces both within the asserted 0.01 and 0.02 K. These small differences measure the numerics; the rounded parameters do not fix the temperatures so closely. Changing the Landau coefficients and $s_{11}$ by less than 3\% can move 674 K to 668 K. Taking in addition another plausible set, $Q_{11},Q_{12},Q_{44}=0.11,-0.045,0.059$ and $s_{11},s_{12},s_{44}=(8.3,-2.7,9.24)\times10^{-6}$, gives 778 K, $\beta=+152$ (a continuous transition) and 300 K boundaries at $-0.18\%$ and $+0.14\%$, while $P_3$ at $-1\%$ changes only to 30.8 $\mu$C/cm$^2$.

\section{Reliability and failure modes}
\label{fail}

At 40 random map points, an exhaustive grid of spacing 0.01 C/m$^2$ gave energies at most 0.023 MJ/m$^3$ above the search result. A separate local optimiser started from the best grid point found nothing lower, to within $10^{-6}$ MJ/m$^3$. Halving the lattice, from 30 to 17 starts in all, changed no label.

On this map multistart is rarely decisive. The worst lattice start misses the global minimum at 2 of 686 points, and the best misses none. The misses are concentrated: at the hardest point 4 of the 27 lattice starts succeed. Which single start suffices is known only afterwards.

Close to the weak $p$--$c$ transition, however, the lattice fails as a whole. At $-1\%$ and 0.008 K above the transition, where $p$ is stable, all 27 lattice starts end in $c$. Two facts account for this. First, the $p$ well is narrow. Dropping $\delta$, at the transition $a_3^*=\beta^2/4\gamma$, and $dG/dx=0$ has the roots $x_0=-\beta/2\gamma$ (minimum) and $x_0/3$ (barrier). The barrier is thus near $6.0/\sqrt3\approx3.5\ \mu$C/cm$^2$ at the transition and moves out to 3.9 $\mu$C/cm$^2$ at 0.008 K above it, still just below the smallest lattice value of $P_3$, 4 $\mu$C/cm$^2$. Second, the Newton step can push $P_3$ outward. Take $G\approx\alpha y^2+az^2+\kappa y^2z^2$ with in-plane amplitude $y$, $z=P_3$ and large $\alpha$. Then $\delta y\approx-y$, and the $z$ row of the Newton equation is
\[
2(a+\kappa y^2)\,\delta z=-2z(a+\kappa y^2)+4\kappa y^2z,
\]
so that
\begin{equation}
z+\delta z=\frac{2\kappa y^2}{a+\kappa y^2}\,z .
\end{equation}
When $\kappa y^2\gg a$, $z$ nearly doubles. For the smallest start, $\kappa y^2=413\times0.0034=1.4$ and $a\approx0.02$. This estimate covers starts of small amplitude; for the others the count is the evidence. The remedy is to include the origin, whose energy is zero and which is stationary by \eqref{chain}. More lattice starts outside the well need not help.

Near a continuous transition convergence slows. For $G\propto P^4$ a Newton step is $-P/3$, so each step leaves $2/3$ of the error. The zero threshold $10^{-3}$ C/m$^2$ also displaces the $p$--$aa$ line: from \eqref{aa}, $|a_1^*|\approx1336\times10^{-6}$, or 0.003 K.

\section{The map and a real film}

No grid point is in phase $a$, $ac$ or the unequal state. The $r$ region widens on cooling, and the $p$ region narrows to a point near zero misfit and 388 K. This lies below the 398 K found for the stress-free crystal, because clamping has removed most of the first-order character that raises the transition above 388 K.

The stress-free transitions of the same coefficients, at 201, 282 and 398 K, are in the range known for BaTiO$_3$, whose ferroelectric transition is at roughly 400 K. Real films break the other assumptions, by amounts estimated here one at a time, for the 20 nm film at $-1\%$ except for domains, which are treated at $+0.8\%$ in the $aa$ region and near zero misfit in the $r$ region.

\emph{Electrodes.} A total screening length $\lambda=0.02$ nm (rough) adds $\lambda P_3^2/(2\epsilon_0h)$ for thickness $h$, raising $a_3^*$ by 56.5. The 300 K polarisation falls from 30.4 to 28.0 $\mu$C/cm$^2$, but the single-domain transition falls by 138 K.

\emph{Dislocations.} Equating the line energy of an edge dislocation in an isotropic film, $\mu b^2[\ln(h/b)+1]/4\pi(1-\nu)$, to the work $2\mu(1+\nu)|e|bh/(1-\nu)$ gained from the misfit stress gives
\[
|e|=\frac{b}{8\pi(1+\nu)h}\left[\ln\frac hb+1\right].
\]
With Burgers vector $b=0.40$ nm and $\nu=-s_{12}/s_{11}$, the critical thickness at $1\%$ is 3.8 nm. A coherent 20 nm film is therefore metastable in this estimate. Relaxed to its equilibrium misfit of $-0.29\%$, it remains $c$ with 26.4 $\mu$C/cm$^2$, but its transition drops to about 470 K. These numbers take the stress from $e$ alone, as when the dislocations form in the paraelectric state, and the shift is then the largest found. In the $c$ phase the stress is set instead by $e-Q_{12}P_3^2$, which is $-0.69\%$ at 300 K. With that stress the critical thickness is 6.5 nm, relaxation stops at a misfit of $-0.56\%$ with 28.2 $\mu$C/cm$^2$, and the transition lies near 548 K.

\emph{Temperature.} If the film expands more than the substrate by $2\times10^{-6}$ K$^{-1}$ (rough), a film at $-1\%$ at 300 K is more compressed when hot, and the transition moves from 674 to 697 K. Quantum saturation replaces $T$ by $\frac{T_s}{2}\coth\frac{T_s}{2T}$. With $T_s=160$ K (rough), 100 K acts as 120 K, 300 K as 307 K and 388 K as 393.5 K. If $a_1$ is still to vanish at 388 K, the net shifts are 15 K at 100 K and under 2 K at 300 K, so this effect is largest in the lowest rows of the map.

\emph{Domains.} At $+0.8\%$ and 300 K the single-domain state is $aa$ with $P_1=P_2=0.241$ C/m$^2$. Twins $(P,P,0)$ and $(P,-P,0)$ with (100) walls have continuous normal polarisation. Their strains differ by a pure $S_6$, which such walls accommodate, and the average $S_6$ is zero. Each domain can then relax its shear, which removes the energy $Q_{44}^2P_1^2P_2^2/2s_{44}=205\times0.241^4=0.69$ MJ/m$^3$ at fixed $P$, and 0.73 after $P$ readjusts. With a rough wall energy of 10 mJ/m$^2$, and neglecting the strain field near the substrate, the twins win for domains wider than 14 nm. A second pattern, which relaxes $S_1-S_2$, gains nothing at this point. The $aa$ region is therefore a single-domain result, and a twinned film can have lower energy there.

The $r$ region is exposed too. Twins of $(0,0,P)$ and $(P,0,0)$ with (101) walls can relax $\sigma_1$ and $\sigma_3$ in both domains, which leaves the energy $G_0(0,0,P)+(e-Q_{12}P^2)^2/2s_{11}$. At zero misfit and 300 K its minimum is $-1.91$ MJ/m$^3$, against $-1.68$ for $r$, before wall and substrate-strain energies are added. With the same rough wall energy, this gain pays only for domains wider than about 43 nm. Other patterns can gain more: twins of $(P_1,0,P_3)$ and $(0,P_1,-P_3)$ with (110) walls lie 0.34 MJ/m$^3$ below $r$ at zero misfit and 0.51 below it at $+0.1\%$, which pays above about 29 and 20 nm. These widths are comparable to the film thickness, where the neglected substrate strain matters, so the $r$ region too is a single-domain result. The $(0,0,P)$, $(P,0,0)$ twins also lie below the $c$ phase near its boundary, by 0.06 MJ/m$^3$ at $-0.15\%$ and 0.01 at $-0.20\%$, again before wall energies.

The full map and the remaining values are in the numerical output.

\section*{Calculated quantities}
\begin{verbatim}
INPUTS (rough BaTiO3 values; energies in MJ/m^3, P in C/m^2)
a1 = 0.41*(T-388 K); a11, a12 = -210, 800
a111, a112, a123 = 1300, -2000, -2500
a1111, a1112, a1122, a1123 = 39000, 25000, 16000, 14000
Q11, Q12, Q44 = 0.1, -0.034, 0.058 m^4/C^2
s11, s12, s44 = 9.0, -3.2, 8.2 1/TPa
film a11*, a33*, a12*, a13* = 345.7, -10.7, 644.7, 413.1
elastic elimination, largest error = 5.7e-14 MJ/m^3
bulk transitions: R-O 201.1 K, O-T 282.0 K, T-C 398.0 K
P jump at Curie point: bulk 18.1, c film 6.0 uC/cm2
MAP: misfit -1.2 to 1.2 %, step 0.05 %
 750 K ppppppppppppppppppppppppppppppppppppppppppppppppp
 700 K cccppppppppppppppppppppppppppppppppppppppppppppAA
 650 K ccccccpppppppppppppppppppppppppppppppppppppAAAAAA
 600 K ccccccccccppppppppppppppppppppppppppppppAAAAAAAAA
 550 K cccccccccccccpppppppppppppppppppppppAAAAAAAAAAAAA
 500 K cccccccccccccccccppppppppppppppppAAAAAAAAAAAAAAAA
 450 K ccccccccccccccccccccpppppppppAAAAAAAAAAAAAAAAAAAA
 400 K ccccccccccccccccccccccccpAAAAAAAAAAAAAAAAAAAAAAAA
 350 K ccccccccccccccccccccccccrAAAAAAAAAAAAAAAAAAAAAAAA
 300 K ccccccccccccccccccccccrrrrrAAAAAAAAAAAAAAAAAAAAAA
 250 K ccccccccccccccccccccrrrrrrrrrAAAAAAAAAAAAAAAAAAAA
 200 K cccccccccccccccccrrrrrrrrrrrrrrAAAAAAAAAAAAAAAAAA
 150 K cccccccccccccccrrrrrrrrrrrrrrrrrrAAAAAAAAAAAAAAAA
 100 K ccccccccccccrrrrrrrrrrrrrrrrrrrrrrrrAAAAAAAAAAAAA
map counts: p 209, c 203, a 0, A 203, m 0, r 71, u 0
points 686, starts per point 30 (27 lattice)
points missed by one lattice start: best 0, worst 2
fewest lattice starts reaching a winner = 4
labels changed with 17 starts = 0
audit of 40 points: largest grid excess 0.023 MJ/m^3
audit: lowest polished excess = 0.0e+00 MJ/m^3
300 K boundary c-r: misfit -0.110 %
300 K boundary r-A: misfit +0.128 %
-1 %: p-c at 674.00 K, formula 674.00 K
0.008 K above it, lattice starts ending in p: 0, in c: 27
+1 %: p-A at 665.54 K, formula 665.54 K
EXAMPLE -1 %, 300 K: a1* 77.7, a3* -153.3
phase c, P3 = 30.36 uC/cm2
film 20 nm, screening 0.02 nm: a3 shift 56.5 = 138 K
with that field: phase c, P3 = 27.97 uC/cm2
dislocations: Burgers 0.40 nm, critical thickness 3.8 nm
relaxed misfit -0.29 %: phase c, P3 = 26.37 uC/cm2
expansion difference -2e-6 /K: p-c moves to 696.7 K
quantum saturation (160 K): 100 K acts as 120 K, 300 K as 307 K
+0.8 %, 300 K single domain: phase A, P1 = 24.11 uC/cm2
twin energy gain: normal-strain -0.000, shear 0.729 MJ/m^3
wall energy 10 mJ/m2: shear twins pay above width 13.7 nm
\end{verbatim}
